**Threshold test for ballistic electrons in crossed fields**

The program tests that an electron starting at rest in an electric field $E$ perpendicular to a magnetic field $B$ has peak speed $2cE/B$, and so misses the optical-phonon threshold speed $v_0$ when $B>B_c=2cE/v_0$ (Gaussian units, $c$ the speed of light). It integrates the Lorentz force numerically and finds the critical field by a root search on the trajectories, for a parabolic and a nonparabolic band. It asserts the flight time and mean velocities of the ideal streaming cycle (phonon emission exactly at threshold, then a restart from rest) at four fields below $B_c$, the limits of the flight time and of the mean velocity along the force at the edge, and the pure drift found at $1.05B_c$. Further assertions cover electrons with an initial velocity, a velocity reversal at the top of the arch, and a tilted electric field. The polar-phonon emission rate is compared with a golden-rule integral over final angles. For rough GaAs values at 0.5 kV/cm the output gives $B_c=0.230$ T, and the critical ratio from the trajectories is 1.00000000. The output also sizes neglected effects, among them phonon overshoot, collisions and the Hall field of a long bar. The Hall figure is a Drude estimate that ignores phonon emission: it implies a drift speed of $10^8$ cm/s, more than twice $v_0$, and so greatly overstates the Hall field.

## Program and output

```python
"""Ballistic electrons in crossed fields and the optical-phonon threshold.

Result under test (Gaussian units): an electron starting at rest in E
perpendicular to B has peak speed 2 c E / B.  It never reaches the threshold
speed v0 = sqrt(2 hbar w0 / m) exactly when B > Bc = 2 c E / v0.

Symbols: m effective mass, w0 optical-phonon frequency, b = B/Bc,
tE = m v0/(e E) flight time to threshold without B, vd = c E / B drift speed,
a = (nonparabolicity) * hbar w0.  Trajectories use momentum in units of m v0,
time in units of tE and length in units of v0 tE.
Material inputs are rough typical values for cold pure GaAs.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid, trapezoid
from scipy.optimize import brentq

# constants in Gaussian units
hbar = sc.hbar * 1e7
c = sc.c * 1e2
e = sc.e * sc.c * 10
eV = sc.e * 1e7
kB = sc.k * 1e7

# inputs
mass_ratio = 0.067
phonon_meV = 36.0
field_V_cm = 500.0
alpha_per_eV = 0.6
eps_high, eps_static = 10.9, 12.9
mobility_cold, mobility_room = 2e5, 8e3      # cm2/Vs
T_cold, T_room = 10.0, 300.0                 # K
density = 1e14                               # cm^-3
valley_eV, gap_eV = 0.3, 1.5

m = mass_ratio * sc.m_e * 1e3
E0 = phonon_meV * 1e-3 * eV
w0 = E0 / hbar
E = field_V_cm * 1e8 / c                     # statvolt/cm
v0 = np.sqrt(2 * E0 / m)
tE = m * v0 / (e * E)
Bc = 2 * c * E / v0                          # gauss
ps = 1e12

# the same critical field computed wholly in SI
v0_SI = np.sqrt(2 * phonon_meV * 1e-3 * sc.e / (mass_ratio * sc.m_e))
assert abs(2 * field_V_cm * 100 / v0_SI / (Bc * 1e-4) - 1) < 1e-10


def turning(s, y):          # electric power changes from gain to loss
    return y[0]


turning.terminal, turning.direction = True, -1


def threshold(s, y):        # speed passes v0 (parabolic band)
    return y[0]**2 + y[1]**2 + y[2]**2 - 1


threshold.terminal, threshold.direction = True, 1


def fly(b, duration, start=(0., 0., 0.), a=0., tilt=0., stop=None,
        samples=None, rtol=1e-10):
    """Integrate the Lorentz force; tilt turns E towards the B axis."""
    B = b * Bc
    Ex, Ez = -E * np.cos(tilt), -E * np.sin(tilt)

    def rhs(s, y):
        px, py, pz = y[:3]
        slow = np.sqrt(1 + 4 * a * (px * px + py * py + pz * pz))
        vx, vy, vz = v0 * px / slow, v0 * py / slow, v0 * pz / slow
        fx = -e * (Ex + vy * B / c)
        fy = -e * (-vx * B / c)
        fz = -e * Ez
        k = tE / (m * v0)
        return [fx * k, fy * k, fz * k, vx / v0, vy / v0, vz / v0]

    grid = None if samples is None else np.linspace(0, duration, samples)
    # events are seen only as sign changes between step ends, so a brief
    # stay above threshold needs short steps
    longest = 0.05 if stop is threshold else np.inf
    return solve_ivp(rhs, (0, duration), list(start) + [0., 0., 0.],
                     method="DOP853", rtol=rtol, atol=1e-12,
                     events=stop, t_eval=grid, max_step=longest)


def peak_energy(b, a=0., rtol=1e-10):
    """Highest kinetic energy / (hbar w0) on the first arch from rest."""
    run = fly(b, np.pi / b, a=a, stop=turning, rtol=rtol)
    p2 = np.sum(run.y_events[0][0][:3]**2)
    return p2 if a == 0 else (np.sqrt(1 + 4 * a * p2) - 1) / (2 * a)


def critical(a=0., rtol=1e-10):
    return brentq(lambda b: peak_energy(b, a, rtol) - 1, 0.5, 2.0, xtol=1e-12)


# peak speed and critical field, found from trajectories alone
for b in (0.5, 0.8, 1.5, 3.0):
    assert abs(np.sqrt(peak_energy(b)) * v0 / (2 * c * E / (b * Bc)) - 1) < 1e-6
b_numeric = critical()
b_shift = abs(critical(rtol=1e-6) - b_numeric)
assert abs(b_numeric - 1) < 1e-6
assert len(fly(0.99, 10 * np.pi, stop=threshold).t_events[0]) == 1
assert len(fly(1.01, 10 * np.pi, stop=threshold).t_events[0]) == 0

# nonparabolic band: critical field from the conserved combination
a_band = alpha_per_eV * phonon_meV * 1e-3
b_band = critical(a_band)
p_threshold = np.sqrt(2 * m * E0 * (1 + a_band))
assert abs(b_band * Bc / (c * E * p_threshold / E0) - 1) < 1e-6

# ideal streaming cycle below the critical field: emission exactly at
# threshold, then a restart from rest
cycle = []
for b in (0.3, 0.6, 0.9, 0.99):
    run = fly(b, np.pi / b, stop=threshold)
    s0, y0 = run.t_events[0][0], run.y_events[0][0]
    mean_x, mean_y = y0[3] / s0, y0[4] / s0
    wc = e * b * Bc / (m * c)
    t0 = 2 / wc * np.arcsin(b)
    theta = wc * t0
    vd = c * E / (b * Bc)
    assert abs(s0 * tE / t0 - 1) < 1e-6
    assert abs(mean_x * v0 / (v0 * tE / (2 * t0)) - 1) < 1e-6
    assert abs(mean_y * v0 / (vd * (1 - np.sin(theta) / theta)) - 1) < 1e-6
    cycle.append((b, s0 * tE * ps, mean_x * v0 / 1e7, mean_y * v0 / 1e7))

# limit of the cycle at the edge; the run ends at the top of the arch, where
# the electron is still above threshold, so the crossing cannot be missed
b_edge = 1 - 1e-7
s_top = fly(b_edge, np.pi / b_edge, stop=turning).t_events[0][0]
edge = fly(b_edge, s_top, stop=threshold)
s_edge, y_edge = edge.t_events[0][0], edge.y_events[0][0]
assert abs(s_edge - np.pi / 2) < 1e-3
assert abs(y_edge[3] / s_edge - 1 / np.pi) < 1e-3

# above the critical field: no net motion along the force, only drift
b = 1.05
end = fly(b, np.pi / b).y[:, -1]
assert abs(end[3]) < 1e-7
assert abs(end[4] / (np.pi / b) * v0 / (c * E / (b * Bc)) - 1) < 1e-7

# electrons that start with a velocity: peak speed and the safe bound
rng = np.random.default_rng(3)


def sampled_peak(b, u):
    y = fly(b, np.pi / b, start=u, samples=2001).y
    return np.sqrt(np.max(np.sum(y[:3]**2, axis=0)))


for _ in range(12):
    b, u = rng.uniform(0.6, 2.5), rng.uniform(-0.6, 0.6, 3)
    d = c * E / (b * Bc) / v0
    formula = np.hypot(u[2], d + np.hypot(u[0], u[1] - d))
    found = sampled_peak(b, u)
    assert abs(found - formula) < 1e-5
    assert found <= np.linalg.norm(u) + 2 * d + 1e-9
# worst elastic collision: reversal at the top of the arch gives 4 vd
d = c * E / (1.5 * Bc) / v0
assert abs(sampled_peak(1.5, (0., -2 * d, 0.)) - 4 * d) < 1e-5
# an electron at the drift velocity stays below threshold down to B = Bc/2
assert sampled_peak(0.7, (0., c * E / (0.7 * Bc) / v0, 0.)) < 0.99

# a field component along B always leads to the threshold
tilt_test = np.radians(5.0)
tilted = fly(1.2, 1.01 / np.sin(tilt_test), tilt=tilt_test, stop=threshold)
assert len(tilted.t_events[0]) == 1
assert tilted.t_events[0][0] < 1 / np.sin(tilt_test)
t_tilt = tE / np.sin(np.radians(1.0))

# polar optical-phonon emission rate at zero temperature
coupling = 1 / eps_high - 1 / eps_static


def rate(x):
    """Emission rate (1/s) at energy (1 + x) hbar w0."""
    x = np.maximum(x, 0.0)
    ratio = np.sqrt(x / (1 + x))
    v = v0 * np.sqrt(1 + x)
    return e**2 * w0 * coupling / (hbar * v) * np.log((1 + ratio) / (1 - ratio))


for x in (0.05, 0.3, 1.0):   # golden rule as an integral over final angles
    k, kf = m * v0 * np.sqrt(1 + x) / hbar, m * v0 * np.sqrt(x) / hbar
    states = m * kf / (2 * np.pi**2 * hbar**2)
    mean_inv = 0.5 * quad(lambda u: 1 / (1 + (kf / k)**2 - 2 * kf / k * u),
                          -1, 1)[0] / k**2
    golden = (2 * np.pi / hbar * states
              * 2 * np.pi * e**2 * E0 * coupling * mean_inv)
    assert abs(golden / rate(x) - 1) < 1e-7


def overshoot(n):
    """Mean energy above threshold at first emission from rest, in hbar w0, B=0."""
    s = 1 + 3 * np.linspace(0, 1, n)**2
    x = s**2 - 1
    W = rate(x) * tE
    alive = np.exp(-cumulative_trapezoid(W, s, initial=0))
    assert alive[-1] < 1e-6
    return trapezoid(alive * 2 * s, s), trapezoid(x * W * alive, s)


x_mean, x_direct = overshoot(4001)
x_shift = abs(overshoot(2001)[0] - x_mean)
assert abs(x_mean - x_direct) < 1e-4 and x_shift < 1e-4
u_relaunch = np.sqrt(x_mean)


def arch_hazard(b):
    """Expected number of emissions while one arch is above threshold."""
    low = 2 * np.arcsin(b)
    wc = e * b * Bc / (m * c)
    return quad(lambda f: rate((np.sin(f / 2) / b)**2 - 1),
                low, 2 * np.pi - low)[0] / wc


b_half = brentq(lambda b: arch_hazard(b) - np.log(2), 0.8, 0.99999)

# sizes of the other neglected effects
wc_c = e * Bc / (m * c)
tau_cold = mobility_cold * 1e-4 * mass_ratio * sc.m_e / sc.e
tau_room = mobility_room * 1e-4 * mass_ratio * sc.m_e / sc.e
t_half = np.pi / wc_c
u_thermal = np.sqrt(3 * kB * T_cold / m) / v0
# Drude Hall bar at Bc: unknowns are the speed along the bar and Hall field
hall = np.linalg.solve([[m / tau_cold, 0.], [e * Bc / c, -e]], [e * E, 0.])
hall_factor = np.hypot(E, hall[1]) / E
assert abs(hall_factor - np.hypot(1, wc_c * tau_cold)) < 1e-9 * hall_factor
fermi = hbar**2 * (3 * np.pi**2 * density)**(2 / 3) / (2 * m)


def occupation(T):
    return 1 / np.expm1(E0 / (kB * T))


print("INPUTS (rough typical values, cold pure GaAs)")
print(f"effective mass / free mass: {mass_ratio}")
print(f"optical-phonon energy: {phonon_meV:.1f} meV")
print(f"electric field: {field_V_cm/1000:.2f} kV/cm")
print(f"nonparabolicity: {alpha_per_eV} 1/eV")
print(f"dielectric constants, high-frequency and static: {eps_high}, {eps_static}")
print(f"mobility at {T_cold:.0f} K: {mobility_cold:.0f} cm2/Vs")
print(f"mobility at {T_room:.0f} K: {mobility_room:.0f} cm2/Vs")
print(f"electron density: {density:.1e} cm^-3")
print("MAIN RESULTS (mean velocities and powers: ideal cycle, restart from rest after each phonon)")
print(f"threshold speed v0: {v0:.4e} cm/s")
print(f"critical field Bc: {Bc:.1f} gauss = {Bc*1e-4:.4f} T")
print(f"critical B/Bc from trajectories: {b_numeric:.8f}")
print(f"shift of that with looser solver tolerance: {b_shift:.1e}")
print(f"flight time tE without B: {tE*ps:.3f} ps")
print(f"flight length to threshold along force: {E0/(e*E)*1e7:.0f} nm")
print("B/Bc, flight time (ps), mean v along force, across (1e7 cm/s):")
for row in cycle:
    print("  {:.2f}  {:.3f}  {:.3f}  {:.3f}".format(*row))
print(f"flight time limit at Bc: {np.pi/2*tE*ps:.3f} ps")
print(f"mean v along force, limit below Bc: {v0/np.pi/1e7:.3f} 1e7 cm/s")
print(f"drift speed across at Bc: {c*E/Bc/1e7:.3f} 1e7 cm/s")
print(f"power per electron, B=0: {phonon_meV/(tE*ps):.2f} meV/ps")
print(f"power per electron, limit below Bc: {2*phonon_meV/(np.pi*tE*ps):.2f} meV/ps")
print(f"peak speed at 1.5 Bc: {np.sqrt(peak_energy(1.5))*v0/1e7:.3f} 1e7 cm/s")
print(f"peak energy at 1.5 Bc: {peak_energy(1.5)*phonon_meV:.2f} meV")
print("NEGLECTED EFFECTS")
print(f"nonparabolic Bc / parabolic Bc: {b_band:.4f}")
print(f"mean overshoot above threshold, first flight from rest, B=0: {x_mean*phonon_meV:.2f} meV")
print(f"shift of that on halving the grid: {x_shift*phonon_meV:.1e} meV")
print(f"relaunch speed from mean overshoot / v0: {u_relaunch:.3f}")
print(f"B/Bc safe for that relaunch speed: {1/(1-u_relaunch):.2f}")
print(f"B/Bc where half of the arches emit: {b_half:.4f}")
print(f"thermal rms speed / v0 at {T_cold:.0f} K: {u_thermal:.3f}")
print(f"B/Bc safe for that thermal speed: {1/(1-u_thermal):.2f}")
print(f"momentum-relaxation time from mobility at {T_cold:.0f} K: {tau_cold*ps:.2f} ps")
print(f"chance of no collision up to arch top at Bc (if fully randomizing, constant rate), {T_cold:.0f} K: {np.exp(-t_half/tau_cold):.2f}")
print(f"momentum-relaxation time from mobility at {T_room:.0f} K: {tau_room*ps:.2f} ps")
print(f"chance of no collision up to arch top at Bc (if fully randomizing, constant rate), {T_room:.0f} K: {np.exp(-t_half/tau_room):.1e}")
print(f"phonon occupation at {T_cold:.0f} K: {occupation(T_cold):.1e}")
print(f"phonon occupation at {T_room:.0f} K: {occupation(T_room):.2f}")
print(f"Hall-bar total field / applied field at Bc (Drude, ignoring phonon emission): {hall_factor:.2f}")
print(f"latest threshold time for 1 degree tilt: {t_tilt*ps:.0f} ps")
print(f"Landau level spacing at Bc: {hbar*wc_c/eV*1e3:.3f} meV")
print(f"Fermi energy: {fermi/eV*1e3:.3f} meV; kT at {T_cold:.0f} K: {kB*T_cold/eV*1e3:.3f} meV")
print(f"upper-valley energy / phonon energy: {valley_eV*1e3/phonon_meV:.1f}")
print(f"band gap / phonon energy: {gap_eV*1e3/phonon_meV:.1f}")
print(f"length over which potential drops by the gap: {gap_eV/field_V_cm*1e7:.0f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
INPUTS (rough typical values, cold pure GaAs)
effective mass / free mass: 0.067
optical-phonon energy: 36.0 meV
electric field: 0.50 kV/cm
nonparabolicity: 0.6 1/eV
dielectric constants, high-frequency and static: 10.9, 12.9
mobility at 10 K: 200000 cm2/Vs
mobility at 300 K: 8000 cm2/Vs
electron density: 1.0e+14 cm^-3
MAIN RESULTS (mean velocities and powers: ideal cycle, restart from rest after each phonon)
threshold speed v0: 4.3475e+07 cm/s
critical field Bc: 2300.2 gauss = 0.2300 T
critical B/Bc from trajectories: 1.00000000
shift of that with looser solver tolerance: 2.8e-08
flight time tE without B: 3.312 ps
flight length to threshold along force: 720 nm
B/Bc, flight time (ps), mean v along force, across (1e7 cm/s):
  0.30  3.364  2.140  0.440
  0.60  3.552  2.027  0.921
  0.90  4.121  1.747  1.569
  0.99  4.782  1.506  1.981
flight time limit at Bc: 5.203 ps
mean v along force, limit below Bc: 1.384 1e7 cm/s
drift speed across at Bc: 2.174 1e7 cm/s
power per electron, B=0: 10.87 meV/ps
power per electron, limit below Bc: 6.92 meV/ps
peak speed at 1.5 Bc: 2.898 1e7 cm/s
peak energy at 1.5 Bc: 16.00 meV
NEGLECTED EFFECTS
nonparabolic Bc / parabolic Bc: 1.0107
mean overshoot above threshold, first flight from rest, B=0: 8.99 meV
shift of that on halving the grid: 2.3e-05 meV
relaunch speed from mean overshoot / v0: 0.500
B/Bc safe for that relaunch speed: 2.00
B/Bc where half of the arches emit: 0.9915
thermal rms speed / v0 at 10 K: 0.189
B/Bc safe for that thermal speed: 1.23
momentum-relaxation time from mobility at 10 K: 7.62 ps
chance of no collision up to arch top at Bc (if fully randomizing, constant rate), 10 K: 0.51
momentum-relaxation time from mobility at 300 K: 0.30 ps
chance of no collision up to arch top at Bc (if fully randomizing, constant rate), 300 K: 3.9e-08
phonon occupation at 10 K: 7.2e-19
phonon occupation at 300 K: 0.33
Hall-bar total field / applied field at Bc (Drude, ignoring phonon emission): 4.71
latest threshold time for 1 degree tilt: 190 ps
Landau level spacing at Bc: 0.397 meV
Fermi energy: 0.117 meV; kT at 10 K: 0.862 meV
upper-valley energy / phonon energy: 8.3
band gap / phonon energy: 41.7
length over which potential drops by the gap: 30000 nm
ALL CHECKS PASSED
```
